# Depolarisation and Stability of a Square Lattice of Normal Dipoles

Identical polarisable point dipoles occupy an infinite square lattice of spacing $a$ in vacuum, all pointing along the normal $z$. Each would have the moment $p_0$ if it were alone. In the uniform state of the lattice each has the smaller moment

$$p=\frac{p_0}{1+S\,\alpha/a^3},\qquad S=\sum_{(i,j)\neq(0,0)}\frac{1}{(i^2+j^2)^{3/2}}=9.0336, \tag{1}$$

where $\alpha$ is the static polarisability along the normal. This is the Topping result, and its constant 9.03 is a lattice sum. Hartree atomic units are used in the derivation, so a polarisability is a volume. The response is taken as linear, and there is no substrate and no applied field. Equation (1) also needs the uniform state to be stable, which restricts $\alpha/a^3$.

## The field of the neighbours

Put one dipole $p$ at the origin. Its potential at distance $r$ is $\phi=pz/r^3$. Since $\partial r/\partial z=z/r$, the normal field is

$$E_z=-\frac{\partial\phi}{\partial z}=-\frac{p}{r^3}+\frac{3pz^2}{r^5}. \tag{2}$$

The component along $x$ is $E_x=3pzx/r^5$, and $E_y$ has the same form. At another lattice site $z=0$ and $r=R$, so both in-plane components vanish and

$$E_z=-\frac{p}{R^3}. \tag{3}$$

The minus sign is the origin of depolarisation: beside a dipole, the field points against its moment. Every neighbour contributes with this sign. With $R=a\sqrt{i^2+j^2}$, the total field at a site is

$$E=-\frac{pS}{a^3}. \tag{4}$$

The site's own field is excluded, because its effect on the isolated dipole is already contained in $p_0$ and $\alpha$.

The sum converges absolutely, so its value does not depend on the order of summation. At large distance there is one site per unit area, in units of $a^2$. The part missed by a disc of radius $\mathcal R$ spacings is therefore approximately

$$\int_{\mathcal R}^{\infty}\frac{2\pi\rho\,d\rho}{\rho^3}=\frac{2\pi}{\mathcal R}. \tag{5}$$

This falls slowly. The four nearest neighbours give 4 of the total 9.03, and a disc of radius 10 gives 8.408. Adding $2\pi/10=0.628$ brings the latter to 9.036.

## The value of the lattice sum

A rapidly convergent form follows from writing each inverse cube as an integral over Gaussians. For $n^2=i^2+j^2$, the definition of the gamma function gives

$$\frac1{n^3}=\frac1{\Gamma(3/2)}\int_0^\infty t^{1/2}e^{-n^2t}\,dt
=2\pi\int_0^\infty u^{1/2}e^{-\pi n^2u}\,du. \tag{6}$$

The second form uses $t=\pi u$ and $\Gamma(3/2)=\sqrt\pi/2$: the prefactor is $\pi^{3/2}\cdot2/\sqrt\pi=2\pi$. Define

$$\theta(u)=\sum_{m=-\infty}^{\infty}e^{-\pi m^2u}. \tag{7}$$

The double sum of $e^{-\pi(i^2+j^2)u}$ factorises into $\theta(u)^2$, and removing the origin subtracts 1. Hence

$$S=2\pi\int_0^\infty u^{1/2}\left[\theta(u)^2-1\right]du. \tag{8}$$

For small $u$ the series (7) converges slowly, but it can be transformed. The function $f(x)=\sum_m e^{-\pi u(x+m)^2}$ has period 1. Its Fourier coefficients are

$$\int_{-\infty}^{\infty}e^{-\pi ux^2-2\pi ikx}\,dx=u^{-1/2}e^{-\pi k^2/u}, \tag{9}$$

because the integrals over successive unit cells join into one integral over the whole line. Setting $x=0$ in the Fourier series gives $\theta(u)=u^{-1/2}\theta(1/u)$, or $\theta(1/v)^2=v\,\theta(v)^2$.

Split (8) at $u=1$. In the lower part put $u=1/v$, for which $u^{1/2}du$ becomes $v^{-5/2}dv$ once the limits are put in increasing order:

$$\int_0^1u^{1/2}[\theta(u)^2-1]du=\int_1^\infty v^{-5/2}[v\theta(v)^2-1]dv. \tag{10}$$

Now write $v\theta^2-1=v(\theta^2-1)+(v-1)$. The last bracket integrates to

$$\int_1^\infty(v^{-3/2}-v^{-5/2})dv=2-\frac23=\frac43. \tag{11}$$

Collecting the two parts gives

$$S=\frac{8\pi}{3}+2\pi\int_1^\infty\left(u^{1/2}+u^{-3/2}\right)\left[\theta(u)^2-1\right]du. \tag{12}$$

The first term is 8.37758. The integrand of the second starts as $4e^{-\pi u}$ times a power, so the integral converges quickly; the term is 0.65604. Their sum is 9.03362. Direct summation over a disc of radius 600, with the tail (5), gives the same five decimals.

## Self-consistency and energy

A dipole with linear response in a field $E$ has the moment

$$p=p_0+\alpha E. \tag{13}$$

The field is itself produced by dipoles of moment $p$. Inserting (4) gives $p=p_0-\alpha Sp/a^3$. Moving the last term to the left yields $p(1+S\alpha/a^3)=p_0$, which is (1).

The same result follows from an energy, which is also needed for stability. The internal energy of one dipole must be $(p-p_0)^2/(2\alpha)$: adding $-pE$ and minimising over $p$ reproduces (13). Two normal dipoles repel with energy $p_ip_j/R_{ij}^3$. The energy of the lattice is therefore

$$U=\sum_i\frac{(p_i-p_0)^2}{2\alpha}+\frac12\sum_{i\neq j}\frac{p_ip_j}{R_{ij}^3}, \tag{14}$$

where the factor $\frac12$ counts each pair once. For equal moments the energy per site is

$$\frac{U}{N}=\frac{(p-p_0)^2}{2\alpha}+\frac{Sp^2}{2a^3}. \tag{15}$$

Its derivative, $(p-p_0)/\alpha+Sp/a^3$, vanishes at the moment (1). Lowering the moment costs internal energy and saves repulsion, and (1) is the balance between the two.

For weak coupling, $S\alpha/a^3\ll1$, expansion gives $p\simeq p_0(1-S\alpha/a^3)$. This is the response to neighbours that keep their bare moments. The full denominator accounts for the weakening of the neighbours as well.

## When the uniform state is stable

Equation (1) is finite for every positive $\alpha/a^3$, so it gives no warning when another pattern has lower energy. Add to the uniform moments a small wave $\eta\cos(\mathbf q\cdot\mathbf R_i)$. The terms linear in $\eta$ vanish because the uniform state is stationary. In the quadratic terms the lattice sum acting on the wave returns the same wave multiplied by $T(\mathbf q)/a^3$, where

$$T(\mathbf q)=\sum_{\mathbf R\neq0}\frac{\cos(\mathbf q\cdot\mathbf R)}{(R/a)^3}. \tag{16}$$

The sine terms cancel between $\mathbf R$ and $-\mathbf R$. Stability thus requires

$$\frac1\alpha+\frac{T(\mathbf q)}{a^3}>0\quad\text{for every }\mathbf q. \tag{17}$$

At $\mathbf q=0$, $T=S$ is positive and there is no danger. In a checkerboard wave the sign alternates as $(-1)^{i+j}$. Sites with even $i+j$ form a square lattice of spacing $\sqrt2$, so they contribute $S/2^{3/2}$. The odd sites contribute the rest of $S$, with a minus sign:

$$T_{\rm cb}=\frac{S}{2^{3/2}}-\left(S-\frac{S}{2^{3/2}}\right)=-S\left(1-\frac1{\sqrt2}\right)=-2.6459. \tag{18}$$

Among all patterns that repeat after 20 spacings in both directions, this is the lowest normal sum. If the dipoles can be polarised along the normal alone, the limit is

$$\frac{\alpha}{a^3}<\frac1{2.6459}=0.378. \tag{19}$$

If they can also be polarised in the plane, with the same $\alpha$, in-plane moments may appear spontaneously. Since $E_x$ and $E_y$ vanish at $z=0$, they are not driven by the normal moments, but they interact with each other. Two parallel in-plane dipoles, at angle $\vartheta$ to the line joining them, have energy $p^2(1-3\cos^2\vartheta)/R^3$. For a uniform in-plane state, the symmetry between $x$ and $y$ replaces $\cos^2\vartheta$ by $\frac12$ in the sum, which becomes $-S/2$. The corresponding limit is $\alpha/a^3=2/S=0.221$.

Stripes set in earlier. In them the dipoles lie head to tail along rows, and adjacent rows point in opposite directions. Their sum is $-5.0989$, the lowest in-plane value among the same set of patterns. For isotropic polarisability the limit is therefore

$$\frac{\alpha}{a^3}<\frac1{5.0989}=0.196. \tag{20}$$

These limits also bound the depolarisation. At (19) the denominator of (1) is $1+9.0336\times0.3779=4.41$; at (20) it is $1+9.0336\times0.1961=2.77$. A stable uniform layer in this model cannot have a larger reduction factor. Beyond the limit the quadratic energy has no lower bound, and a nonlinear response would be needed to find the final moments.

## The potential step

Averaged over the plane, the layer is equivalent to two sheets of charge density $\pm\sigma$ a distance $d$ apart, with $\sigma d=p/a^2$. The field between them is $4\pi\sigma$ in magnitude and vanishes outside. The potential on the positive side is higher by

$$\Delta\phi=4\pi\sigma d=\frac{4\pi p}{a^2}. \tag{21}$$

With areal density $n=1/a^2$ and (1),

$$\Delta\phi=\frac{4\pi p_0n}{1+S\alpha n^{3/2}}. \tag{22}$$

At low density the step grows in proportion to $n$. To find its maximum at fixed $p_0$ and $\alpha$, set the numerator of the derivative to zero:

$$1+S\alpha n^{3/2}-\tfrac32S\alpha n^{3/2}=0
\quad\Longrightarrow\quad\frac{\alpha}{a^3}=\frac2S=0.221. \tag{23}$$

There $p=p_0/3$. This density lies within (19) but beyond (20). Isotropic point dipoles therefore lose the uniform state before the step reaches its maximum; dipoles polarisable along the normal alone can reach it.

## A finite layer

The infinite lattice can be approached through open discs, in which every dipole has its own moment. Equation (14) then gives the linear equations $p_i+\alpha\sum_{j\neq i}p_j/R_{ij}^3=p_0$. For $\alpha/a^3=0.04$, their solution at the centre is $p/p_0=0.74587$ for radius 12 and $0.74020$ for radius 24, in spacings. Linear extrapolation in the inverse radius, with the radius defined by the number of sites, gives $0.73462$. Equation (1) gives $0.73457$.

The trend follows from (5). If the moments are treated as equal, the central dipole has

$$p\simeq\frac{p_0}{1+(S-2\pi/\mathcal R)\,\alpha/a^3}. \tag{24}$$

For $\mathcal R=24$ this is $1/(1.3613-0.0105)=0.740$, in agreement with the solved value. The edge affects the centre as $1/\mathcal R$, since the dipole field decays as an inverse cube while the number of distant sites grows with area.

## An example on the scale of a gate stack

Take $a=0.5$ nm, a polarisability volume $\alpha=0.005$ nm³ and $p_0=0.010\,e$ nm. These are round values chosen to illustrate a lanthanum-induced dipole layer at an HfO₂/SiO₂ interface; they are not data for a particular one. The density is $4\times10^{14}$ cm⁻². In SI units the polarisability is $4\pi\varepsilon_0\alpha$ and the dipole field carries $1/(4\pi\varepsilon_0)$, so these factors cancel in (1). The remaining constant is $k_e=e/(4\pi\varepsilon_0)=1.440$ V nm per elementary charge.

The coupling is $\alpha/a^3=0.005/0.125=0.040$, well inside both stability limits. Then

$$1+S\frac{\alpha}{a^3}=1+9.0336\times0.040=1.361,\qquad p=\frac{0.010}{1.361}=0.00735\ e\,\text{nm}, \tag{25}$$

or 0.353 D. The field at each site has magnitude

$$|E|=\frac{9.034\times1.440\times0.00735}{0.125}=0.76\ \text{V/nm}=7.6\ \text{MV/cm}. \tag{26}$$

This is a microscopic field at the dipole, not the average field in an oxide, and should not be compared directly with a breakdown field. The step is

$$\Delta\phi=\frac{4\pi\times1.440\times0.00735}{0.25}=0.532\ \text{V}, \tag{27}$$

against 0.724 V for unreduced moments. Depolarisation removes 27% of the step.

## What the vacuum model leaves out

In each estimate below the other parameters, including $p_0$ and $\alpha$, are held fixed.

**Host permittivity.** The real layer is embedded in oxide. As a rough continuum estimate, divide all dipole fields by 3.9, a value typical of SiO₂. The denominator becomes $1+0.3613/3.9=1.093$, and the moment rises to $0.00915\,e$ nm. The step, which is also divided by 3.9, falls to 0.170 V. The other side of the interface is HfO₂, with a permittivity of about 20; with that value the same estimate gives 0.036 V, so the result depends strongly on where the dipoles sit. A continuum is doubtful at a distance of 0.5 nm, and $p_0$ and $\alpha$ must now be read as effective values in the host.

**Dipole length.** Let each dipole consist of charges $\pm q$ a distance $d$ apart, with $p=qd$. Two like pairs and two unlike pairs give the energy $2q^2(1/R-1/\sqrt{R^2+d^2})$. Thus $1/R^3$ is replaced by $(2/d^2)(1/R-1/\sqrt{R^2+d^2})$. This applies when the charge responds at fixed length. For $d=0.2$ nm the lattice sum then falls from 9.03 to 8.49, and the moment rises by 1.6%. If instead the length responds at fixed charge, as for an ionic displacement, differentiating the energy with respect to $d$ replaces $1/R^3$ by $(R^2+d^2)^{-3/2}$; for a final length of 0.2 nm the sum is 7.99 and the rise is 3.2%.

**A nearby boundary.** In a conducting plane at distance $h$, a normal dipole has a parallel image of equal moment at distance $2h$. The field of the image lattice supports the moments. At $h=0.2$ nm it reduces the effective sum by 1.24 and raises $p$ by 3.8%. This net value is the dipole's own image, $+3.91$, plus the images of its neighbours, $-2.66$. The latter add to the depolarisation: a single dipole at the same height gains 18.5%, and relative to it the layer is reduced by a factor of 1.56 instead of 1.36. For a single plane boundary between vacuum and a dielectric, the image is weaker than in a conductor, so this is a ceiling for that case. At $h=2$ nm the image sum is about $2\times10^{-20}$. The reason is that a uniform layer has no average field outside, while the lateral ripples decay at least as fast as $e^{-2\pi z/a}$, with $z=2h$ here. This holds for the infinite uniform layer only; at the centre of a patch of side 20 nm the image sum at $h=2$ nm is about 0.24.

**Disorder.** Fill at random half the sites of a lattice of spacing $a/\sqrt2$, which keeps the density fixed. The average over 60 arrangements, each of 200 dipoles repeated periodically, gives a mean moment 9.1% below the ordered value. The moments vary from site to site by 10.4% of their mean. The main cause can be seen by averaging the neighbour field: half filling multiplies the sum by $\frac12$, and the smaller spacing multiplies it by $2^{3/2}$, so the coupling grows by $\sqrt2$. This alone gives $p/p_0=1/(1+\sqrt2\times0.3613)=0.662$, a fall of 9.9%. The estimate ignores the variation of moments between sites. The size of the effect depends on the closest spacing allowed: at the same density, filling a third or a quarter of a correspondingly finer lattice lowers the mean moment by about 14% and 18%.

**Applied field.** An external normal field $E_0$ replaces $p_0$ by $p_0+\alpha E_0$ in (1). For 5 MV/cm, or 0.5 V/nm, the change is

$$\frac{0.005\times0.5}{1.440\times1.361}=0.00128\ e\,\text{nm}, \tag{28}$$

which is 17% of $p$. Its sign follows the field, so the dipole step depends on bias in this model.

**Gate size.** Replace a square gate of side 20 nm by a disc of equal area. Equation (24) then puts the central moment 0.8% above that of the infinite layer. Moments near the edge rise more: solving the open $40\times40$ square gives a mean 2.8% above the infinite layer. A conducting plane 2 nm away changes these to 1.5% and 3.5%.

**Temperature.** For $N$ dipoles, a common deviation $\delta p$ from (1) costs $\frac12N(\delta p)^2(1/\alpha+S/a^3)$. Classical equipartition sets the mean of this energy to $\frac12k_BT$, hence

$$\langle(\delta p)^2\rangle=\frac{k_BT\,\alpha}{N(1+S\alpha/a^3)}. \tag{29}$$

The 20 nm gate contains $N=(20/0.5)^2=1600$ dipoles. At 358 K the root-mean-square deviation of the gate-averaged moment is 3.0% of $p$. This assigns all of $\alpha$ to slow ionic motion, for which classical statistics may serve; electronic polarisability does not fluctuate in this classical way. The thermal mean is unchanged as long as the energy is quadratic. Under the same assumption a single dipole fluctuates by about $\sqrt{k_BT\alpha}$, or $1.4\,p$, so the quadratic form would have to hold over a range larger than $p$ itself.

**Nonlinearity.** The local field is $1.5\times10^{-3}$ of the atomic unit of field. This suggests a nearly linear electronic response, but says nothing about the linearity of ionic displacements.

Lanthanum at such an interface is used to shift the flat-band voltage by roughly a few tenths of a volt. Both 0.53 V and 0.17 V are of that rough size, but $p_0$ was chosen and not computed for the interface, so this is no confirmation of the model. Among the effects estimated above, the host permittivity changes the step most: it lowers the step by a factor of about three for a permittivity of 3.9, and by about fifteen for 20, whereas depolarisation in vacuum lowers it by a factor of 1.36. Real interfaces also lack the square order assumed here. Equation (1) describes an isolated ordered layer; for an embedded one, the screening and the effective moments must be found first. The main values are listed in the numerical output.

## Computed values

```
S, first part 8 pi/3             8.37758
S, theta-integral part           0.65604
S, total                         9.03362
S, direct sum with tail          9.03362
S, disc of radius 10, no tail    8.4079
S, same disc with tail           9.0362
checkerboard normal sum          -2.6459
stripe in-plane sum              -5.0989
alpha/a^3 limit, normal only     0.3779
alpha/a^3 limit, isotropic       0.1961
alpha/a^3 at largest step        0.2214
spacing a                        0.500 nm
dipole density                   4.00e+14 cm^-2
polarisability volume            0.0050 nm^3
bare moment p0                   0.01000 e nm
alpha/a^3                        0.0400
depolarisation factor            1.3613
moment p                         0.00735 e nm
moment p, converted              0.353 D
e/(4 pi eps0)                    1.43996 V nm
local field, magnitude           7.64 MV/cm
step without depolarisation      0.7238 V
step with depolarisation         0.5317 V
spacing at largest step          0.2827 nm
open disc R=12, centre p/p0      0.74587
open disc R=24, centre p/p0      0.74020
extrapolated p/p0                0.73462
formula p/p0                     0.73457
host permittivity                3.9
host: moment                     0.00915 e nm
host: step                       0.1699 V
dipole length                    0.20 nm
length: sum replacing S          8.4853
length: change of p              +1.64 %
mirror at 0.2 nm: image sum       1.2423
mirror at 0.2 nm: change of p     +3.79 %
mirror at 2.0 nm: image sum       2.3e-20
random filling: change of p      -9.1 %
random filling: std error        0.06 %
random filling: site spread      10.4 % of mean
oxide field                      5.0 MV/cm
oxide field: change of p, size   17.4 %
gate side                        20.0 nm
finite gate: change of p, centre +0.82 %
temperature                      358 K
thermal rms of gate-mean p       3.02 % of p
local field / atomic unit field  1.49e-03
```
